# Coordination Number from the Pair Distribution and Its Sensitivity to the Cutoff: verification in Python

```python
# Result under test: for atoms of number density rho and pair distribution g(r),
#   n(R) = 4 pi rho * integral_0^R r^2 g(r) dr   (mean neighbours closer than R)
#   dn/dR = 4 pi rho R^2 g(R),   d ln n / d ln R = 3 g(R) / (mean of g in sphere).
# Structures: silicon with the Stillinger-Weber potential, liquid and quenched.
# Four independent periodic cells of edge L are advanced together.
# Units: angstrom, femtosecond, electronvolt, atomic mass unit, kelvin.
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(12345)
CELLS, N = 4, 64
NT = CELLS * N
RHO = 0.05
L = (N / RHO) ** (1 / 3)
MASS = 28.085
KB = const.k / const.e
ACC = const.e / const.atomic_mass * 1e-10   # eV/u expressed in angstrom^2/fs^2
DT, FRICTION_TIME = 2.0, 100.0

# Stillinger-Weber parameters for silicon
EPS, SIG = 2.1683, 2.0951
A, B, LAM, GAM = 7.049556277, 0.6022245584, 21.0, 1.20
RC = 1.80 * SIG

# All ordered pairs inside each cell, grouped by central atom
local_i = np.repeat(np.arange(N), N - 1)
local_j = np.concatenate([np.delete(np.arange(N), k) for k in range(N)])
ALL_I = np.concatenate([local_i + c * N for c in range(CELLS)])
ALL_J = np.concatenate([local_j + c * N for c in range(CELLS)])


def separations(x, i, j):
    d = x[:, j] - x[:, i]
    d -= L * np.rint(d / L)
    return d, np.sqrt((d * d).sum(0))


def energy_forces(x, i, j):
    """Potential energy and forces; the angular sum is written with
    per-atom moments of the bond directions, so no triple loop is needed."""
    d, r = separations(x, i, j)
    keep = np.flatnonzero(r < RC - 1e-6)
    d, r, i, j = d[:, keep], r[keep], i[keep], j[keep]
    u = d / r
    t = 1 / (r - RC)
    e2 = np.exp(SIG * t)
    s4 = B * (SIG / r) ** 4
    v2 = EPS * A * (s4 - 1) * e2
    dv2 = EPS * A * e2 * (-4 * s4 / r - (s4 - 1) * SIG * t * t)
    h = np.exp(GAM * SIG * t)
    dh = -GAM * SIG * t * t * h
    hu = h * u
    S = np.bincount(i, h, NT)
    P = np.array([np.bincount(i, hu[a], NT) for a in range(3)])
    Q = np.empty((3, 3, NT))
    for a in range(3):
        for b in range(a + 1):
            Q[a, b] = Q[b, a] = np.bincount(i, hu[a] * u[b], NT)
    Qu = (Q[:, :, i] * u).sum(1)
    Pi = P[:, i]
    half = 0.5 * LAM * EPS
    radial = 0.5 * dv2 + half * dh * (
        2 * (u * Qu).sum(0) + 4 / 3 * (u * Pi).sum(0)
        + 2 / 9 * S[i] - 32 / 9 * h)
    w = half * h / r * (4 * Qu + 4 / 3 * Pi)
    grad = w + u * (radial - (u * w).sum(0))
    force = np.array([np.bincount(i, grad[a], NT)
                      - np.bincount(j, grad[a], NT) for a in range(3)])
    energy = 0.5 * v2.sum() + half * (
        (Q ** 2).sum() + 2 / 3 * (P ** 2).sum()
        + (S ** 2).sum() / 9 - 16 / 9 * (h ** 2).sum())
    return energy, force


def near_pairs(x):
    r = separations(x, ALL_I, ALL_J)[1]
    close = np.flatnonzero(r < RC + 1.0)
    return ALL_I[close], ALL_J[close]


def run(x, v, t_start, t_end, steps, sample=False):
    """Langevin dynamics with a linear temperature ramp."""
    c = np.exp(-DT / FRICTION_TIME)
    distances, temperatures = [], []
    i, j = near_pairs(x)
    f = energy_forces(x, i, j)[1]
    for step in range(steps):
        temp = t_start + (t_end - t_start) * step / steps
        v = v + 0.5 * DT * ACC * f / MASS
        x = x + 0.5 * DT * v
        noise = np.sqrt((1 - c * c) * KB * temp * ACC / MASS)
        v = c * v + noise * rng.standard_normal(v.shape)
        x = x + 0.5 * DT * v
        if step % 8 == 0:
            i, j = near_pairs(x)
        f = energy_forces(x, i, j)[1]
        v = v + 0.5 * DT * ACC * f / MASS
        if sample and step % 10 == 9:
            r = separations(x, ALL_I, ALL_J)[1]
            distances.append(r.reshape(CELLS, N, N - 1))
            temperatures.append(MASS * (v * v).sum() / (3 * NT * KB * ACC))
    if sample:
        return x, v, np.array(distances), np.mean(temperatures)
    return x, v


# Perfect diamond lattice: energy check and cutoff-independent coordination
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
basis = np.vstack([fcc, fcc + 0.25])
corners = np.array([[a, b, c] for a in (0, 1) for b in (0, 1) for c in (0, 1)])
diamond = (corners[:, None, :] + basis[None]).reshape(-1, 3) * L / 2
diamond = np.tile(diamond.T, (1, CELLS))
e_diamond = energy_forces(diamond, ALL_I, ALL_J)[0] / NT
assert abs(e_diamond + 2 * EPS) < 1e-3
r_dia = separations(diamond, ALL_I, ALL_J)[1].reshape(NT, N - 1)
dia_counts = [(r_dia < R).sum(1) for R in (2.6, 3.6)]
assert all((count == 4).all() for count in dia_counts)

# Starting point: a jittered simple cubic grid, with no diamond order in it
grid = np.array([[a, b, c] for a in range(4) for b in range(4)
                 for c in range(4)]).T * L / 4
x0 = np.tile(grid, (1, CELLS)) + 0.1 * rng.standard_normal((3, NT))
f0 = energy_forces(x0, ALL_I, ALL_J)[1]
for axis, atom in ((0, 5), (1, 100), (2, 200)):
    shift = np.zeros_like(x0)
    shift[axis, atom] = 1e-4
    slope = (energy_forces(x0 + shift, ALL_I, ALL_J)[0]
             - energy_forces(x0 - shift, ALL_I, ALL_J)[0]) / 2e-4
    assert abs(slope + f0[axis, atom]) < 1e-4 * (1 + abs(slope))

MELT, SAMPLE, QUENCH, SETTLE = 1000, 800, 5000, 400
T_HOT, T_COLD = 3000.0, 300.0
v0 = np.sqrt(KB * T_HOT * ACC / MASS) * rng.standard_normal((3, NT))
x, v = run(x0, v0, T_HOT, T_HOT, MELT)
x, v, liquid, temp_liquid = run(x, v, T_HOT, T_HOT, SAMPLE, True)
rms_move = np.sqrt(((x - x0) ** 2).sum(0).mean())
x, v = run(x, v, T_HOT, T_COLD, QUENCH)
x, v = run(x, v, T_COLD, T_COLD, SETTLE)
x, v, glass, temp_glass = run(x, v, T_COLD, T_COLD, SAMPLE, True)
assert abs(temp_liquid / T_HOT - 1) < 0.10
assert abs(temp_glass / T_COLD - 1) < 0.10
assert rms_move > 2.0   # atoms have left their starting sites

# Uniform random points measure shell volumes without any volume formula
probe = np.sort(np.concatenate([
    np.sqrt(((L * (rng.random((3, 1000000)) - 0.5)) ** 2).sum(0))
    for _ in range(4)]))


def probe_volume(R):
    return L ** 3 * np.searchsorted(probe, R) / probe.size


sorted_r = {"liquid": np.sort(liquid.ravel()), "glass": np.sort(glass.ravel())}
centres = {"liquid": liquid.shape[0] * NT, "glass": glass.shape[0] * NT}


def count(state, R):
    """Mean number of neighbours closer than R, by direct counting."""
    return np.searchsorted(sorted_r[state], R) / centres[state]


def g_probe(state, R, half_width):
    lo, hi = R - half_width, R + half_width
    return ((count(state, hi) - count(state, lo))
            / (RHO * (probe_volume(hi) - probe_volume(lo))))


# Shell-volume factor in the integral of g against random-point volumes;
# g is built from the same neighbour counts, so the counts themselves cancel
R_TEST, BIN = 3.0, 0.05
mid = np.arange(1.5 + BIN / 2, R_TEST, BIN)
integral = {}
for state in ("liquid", "glass"):
    assert sorted_r[state][0] > 1.5
    g_mid = g_probe(state, mid, BIN / 2)
    integral[state] = 4 * np.pi * RHO * np.sum(mid ** 2 * g_mid) * BIN
    # tolerance: counting noise of the random points
    assert abs(integral[state] / count(state, R_TEST) - 1) < 0.02

# Slope and logarithmic sensitivity in the liquid; tolerance: counting noise
g_loc = g_probe("liquid", R_TEST, 0.03)
slope_count = (count("liquid", 3.1) - count("liquid", 2.9)) / 0.2
slope_formula = 4 * np.pi * RHO * R_TEST ** 2 * g_loc
assert abs(slope_formula / slope_count - 1) < 0.08
g_mean = count("liquid", R_TEST) / (RHO * probe_volume(R_TEST))
log_count = np.log(count("liquid", 3.1) / count("liquid", 2.9)) / np.log(3.1 / 2.9)
log_formula = 3 * g_loc / g_mean
assert abs(log_formula / log_count - 1) < 0.08

# Least sensitive cutoff and minimum of g in the quenched solid
scan = np.arange(2.60, 3.501, 0.02)
T_scan = (count("glass", scan + 0.1) - count("glass", scan - 0.1)) / 0.2
g_scan = g_probe("glass", scan, 0.1)
kT, kg = np.argmin(T_scan), np.argmin(g_scan)
assert 0 < kT < scan.size - 1 and 0 < kg < scan.size - 1
assert scan[kT] <= scan[kg] + 0.04   # allowance for counting noise
T_liquid_there = (count("liquid", scan[kT] + 0.1)
                  - count("liquid", scan[kT] - 0.1)) / 0.2
assert T_scan[kT] < T_liquid_there

print(f"Cells: {CELLS}, atoms per cell: {N}, snapshots per state: {len(glass)}")
print(f"Density: {RHO:.3f} atoms/A^3; cell edge L: {L:.3f} A; L/2: {L/2:.3f} A")
print(f"Time step: {DT:.1f} fs; melt: {MELT*DT/1000:.1f} ps; "
      f"each sampling: {SAMPLE*DT/1000:.1f} ps")
print(f"Cooling {T_HOT:.0f} K to {T_COLD:.0f} K in {QUENCH*DT/1000:.1f} ps; "
      f"settling: {SETTLE*DT/1000:.1f} ps")
print(f"Cooling rate: {(T_HOT-T_COLD)/(QUENCH*DT*1e-15):.2e} K/s")
print(f"Measured temperature: liquid {temp_liquid:.0f} K, solid {temp_glass:.0f} K")
print(f"Rms displacement from start to end of liquid run: {rms_move:.2f} A")
print(f"Diamond lattice energy: {e_diamond:.4f} eV/atom")
print(f"Diamond neighbours within 2.6 A: {dia_counts[0].mean():.3f}, "
      f"within 3.6 A: {dia_counts[1].mean():.3f}")
for state in ("liquid", "glass"):
    print(f"{state}, R = {R_TEST:.1f} A: integral of g {integral[state]:.3f}, "
          f"direct count {count(state, R_TEST):.3f}")
print(f"Liquid at 3.0 A: g = {g_loc:.3f}, mean g in sphere = {g_mean:.3f}")
print(f"Liquid slope dn/dR: formula {slope_formula:.2f}, "
      f"count {slope_count:.2f} per A")
print(f"Liquid d ln n/d ln R: formula {log_formula:.2f}, count {log_count:.2f}")
print("Cutoff table: R (A), solid n, window-averaged solid g and dn/dR (1/A), liquid n")
for R in np.arange(2.6, 3.45, 0.1):
    dn = count("glass", R + 0.05) - count("glass", R - 0.05)
    shell = 4 * np.pi / 3 * ((R + 0.05) ** 3 - (R - 0.05) ** 3)
    print(f"  {R:.1f}  {count('glass', R):.3f}  {dn/(RHO*shell):.3f}  "
          f"{dn/0.1:.3f}  {count('liquid', R):.3f}")
print(f"Solid, least sensitive cutoff: {scan[kT]:.2f} A, "
      f"n = {count('glass', scan[kT]):.3f}, dn/dR = {T_scan[kT]:.3f} per A")
print(f"Solid, minimum of g: {scan[kg]:.2f} A, "
      f"n = {count('glass', scan[kg]):.3f}, g = {g_scan[kg]:.3f}")
print(f"Liquid dn/dR at {scan[kT]:.2f} A: {T_liquid_there:.3f} per A")
print("Solid, percent of atoms with <=3, 4, 5, >=6 neighbours:")
for R in (2.7, 2.9, 3.1):
    z = (glass < R).sum(-1)
    parts = [(z <= 3).mean(), (z == 4).mean(), (z == 5).mean(), (z >= 6).mean()]
    print(f"  R = {R:.1f} A: " + ", ".join(f"{100*p:.1f}" for p in parts))
per_cell = (glass < 2.9).sum(-1).mean(axis=(0, 2))
print("Solid n at 2.9 A, cell by cell: " + ", ".join(f"{c:.3f}" for c in per_cell))
print(f"Standard error of their mean: {per_cell.std(ddof=1)/np.sqrt(CELLS):.3f}")
print(f"Shift of solid n from R = 2.7 to 3.1 A: "
      f"{count('glass', 3.1)-count('glass', 2.7):.3f}")
print("success")
```

Output:

```
Cells: 4, atoms per cell: 64, snapshots per state: 80
Density: 0.050 atoms/A^3; cell edge L: 10.858 A; L/2: 5.429 A
Time step: 2.0 fs; melt: 2.0 ps; each sampling: 1.6 ps
Cooling 3000 K to 300 K in 10.0 ps; settling: 0.8 ps
Cooling rate: 2.70e+14 K/s
Measured temperature: liquid 2966 K, solid 302 K
Rms displacement from start to end of liquid run: 5.34 A
Diamond lattice energy: -4.3366 eV/atom
Diamond neighbours within 2.6 A: 4.000, within 3.6 A: 4.000
liquid, R = 3.0 A: integral of g 5.076, direct count 5.070
glass, R = 3.0 A: integral of g 4.694, direct count 4.685
Liquid at 3.0 A: g = 1.121, mean g in sphere = 0.898
Liquid slope dn/dR: formula 6.34, count 6.37 per A
Liquid d ln n/d ln R: formula 3.75, count 3.80
Cutoff table: R (A), solid n, window-averaged solid g and dn/dR (1/A), liquid n
  2.6  3.419  1.843  7.828  2.223
  2.7  3.986  0.887  4.062  3.020
  2.8  4.280  0.468  2.307  3.759
  2.9  4.483  0.369  1.952  4.418
  3.0  4.685  0.396  2.241  5.070
  3.1  4.957  0.565  3.409  5.691
  3.2  5.378  0.771  4.958  6.324
  3.3  5.935  0.847  5.793  6.966
  3.4  6.477  0.694  5.043  7.624
Solid, least sensitive cutoff: 2.92 A, n = 4.523, dn/dR = 2.012 per A
Solid, minimum of g: 2.92 A, n = 4.523, g = 0.374
Liquid dn/dR at 2.92 A: 6.512 per A
Solid, percent of atoms with <=3, 4, 5, >=6 neighbours:
  R = 2.7 A: 15.0, 68.8, 16.0, 0.1
  R = 2.9 A: 0.5, 53.4, 43.3, 2.7
  R = 3.1 A: 0.0, 29.8, 49.0, 21.2
Solid n at 2.9 A, cell by cell: 4.564, 4.539, 4.529, 4.300
Standard error of their mean: 0.061
Shift of solid n from R = 2.7 to 3.1 A: 0.971
success
```
